# The Moebius Hückel ring as a ring with half a flux quantum

## Result

Take a ring of $N\ge 3$ equivalent p orbitals with nearest-neighbour resonance integral $\beta<0$, and reverse the sign of one bond. This is the Moebius Hückel ring. With $\Phi_0=h/e$, its Hamiltonian at magnetic flux $\Phi$ is related to that of the normal ring by

$$U H_{\rm M}(\Phi)U^\dagger=H_{\rm H}(\Phi+\Phi_0/2),$$

where $U$ is a diagonal matrix of phases. For $4n$ electrons with $0<4n<2N$ the Moebius ring has a closed shell, and at small flux it carries the current

$$I\simeq-\frac{4e^2|\beta|}{N^2\hbar^2}\,\frac{\sin(2\pi n/N)}{\sin(\pi/N)}\,\Phi .$$

Flux and current are counted positive in the same right-handed sense, so the minus sign means that the induced moment opposes the field: the response is diatropic. The condition $4n<2N$ is needed because a completely filled set of orbitals does not respond.

The model has independent electrons and an orthonormal basis, with site energy zero. The field acts through bond phases alone. Spin Zeeman energy, currents inside each atom, σ electrons and electron repulsion are left out.

## 1. Four sites, four electrons

Number the sites 1 to 4 and reverse the bond 4–1. At zero field

$$H=\beta\begin{pmatrix}0&1&0&-1\\1&0&1&0\\0&1&0&1\\-1&0&1&0\end{pmatrix}.$$

Square it. Each site has two neighbours, so the diagonal elements of $H^2$ are $2\beta^2$. Sites 1 and 3 are joined by two paths, and

$$(H^2)_{31}=H_{32}H_{21}+H_{34}H_{41}=\beta^2-\beta^2=0 .$$

The same cancellation occurs between 2 and 4. Hence $H^2=2\beta^2\,\mathbb 1$, and every eigenvalue is $\pm\sqrt2|\beta|$. The trace of $H$ vanishes, so each sign occurs twice. Four electrons fill the lower pair: a closed shell.

Without the reversed sign the two paths add, and the levels are $2\beta,0,0,-2\beta$. Four electrons then leave two in a degenerate pair. The sign has acted as an interference phase of $\pi$ between the two ways round the ring, which is what half a flux quantum does to a charge $e$.

## 2. Where the sign comes from

The sign of one bond is a matter of convention: reversing the orbital on site $j$ reverses both bonds that meet there. The product of all bond signs round the ring is therefore unchanged, and it distinguishes the two rings. Any odd number of reversed bonds can be reduced to one by such reversals.

For $N\ge4$, a half twist of the p axes spread evenly round the ring gives a negative product. Let the atoms form a flat regular polygon with normal $\mathbf z$ and outward unit vectors $\mathbf r_j$, $j=0,\dots,N-1$, and let the axes be

$$\mathbf u_j=\cos\tau_j\,\mathbf z+\sin\tau_j\,\mathbf r_j,\qquad \tau_j=\pi j/N .$$

The π overlap of neighbours is proportional to $\mathbf u_j\cdot\mathbf u_{j+1}$ with the components along the bond direction $\mathbf b$ removed. With $x=\pi/N$ we have $\mathbf r_j\cdot\mathbf r_{j+1}=\cos2x$, $\mathbf r_j\cdot\mathbf b=-\sin x$ and $\mathbf r_{j+1}\cdot\mathbf b=\sin x$. The factor is

$$\cos\tau_j\cos\tau_{j+1}+\sin\tau_j\sin\tau_{j+1}(\cos2x+\sin^2x).$$

Since $\cos2x+\sin^2x=1-\sin^2x$, it equals

$$g_j=\cos x-\sin\tau_j\sin\tau_{j+1}\sin^2x .$$

For $N\ge4$ this is positive, because $\cos x>\sin^2x$ there. On the closing bond $\tau$ goes from $\pi-x$ back to $0$, so the sine product vanishes and the factor is $\cos(\pi-x)=-\cos x$. One bond is negative.

The factors are not all equal in size. The uniform $|\beta|$ used below is an idealization, examined in section 8. The end-on overlap of the components along the bond is left out of the model.

## 3. Flux, and the equivalence

In the London approximation a charge $-e$ moving from site $j$ to $j+1$ acquires the Peierls phase

$$H_{j+1,j}=\beta\exp\!\Big[-\frac{ie}{\hbar}\int_j^{j+1}\mathbf A\cdot d\mathbf l\Big].$$

Round the ring the phases add to $-e\Phi/\hbar=-2\pi f$, with $f=\Phi/\Phi_0$. Rephasing the site orbitals moves phase from one bond to another but keeps this sum, so we may put $-2\pi f/N$ on every bond. In this gauge

$$(H_{\rm H})_{j+1,j}=\beta e^{-2\pi if/N}\quad\text{on all bonds},$$

and $H_{\rm M}$ is the same except for a factor $-1$ on the bond from $N-1$ to $0$.

Now take $U_j=e^{-i\pi j/N}$. Conjugation multiplies $H_{j+1,j}$ by $U_{j+1}U_j^*$. On an ordinary bond this is $e^{-i\pi/N}$, so

$$(UH_{\rm M}U^\dagger)_{j+1,j}=\beta e^{-2\pi i(f+1/2)/N}.$$

On the closing bond the factor is

$$U_0U_{N-1}^*=e^{i\pi(N-1)/N}=-e^{-i\pi/N}.$$

Its minus sign cancels the reversed bond, and the element again becomes $\beta e^{-2\pi i(f+1/2)/N}$. Every bond is now that of the normal ring at $f+1/2$, which proves the equivalence.

The half quantum is a boundary condition and not a real magnetic field. At $\Phi=0$ the matrix $H_{\rm M}$ is real, so a closed shell has a real density matrix and carries no current. This is consistent with the flux picture: $+\Phi_0/2$ and $-\Phi_0/2$ differ by a whole quantum, which a rephasing removes, so neither sense of circulation is preferred.

## 4. Levels and shells

For the normal ring try $\psi_j=e^{ikj}/\sqrt N$. Single-valuedness requires $k=2\pi m/N$ with integer $m$. With $\theta=-2\pi f/N$,

$$(H\psi)_j=\beta\left(e^{i\theta}e^{-ik}+e^{-i\theta}e^{ik}\right)\psi_j=2\beta\cos(k-\theta)\,\psi_j,$$

so that

$$\varepsilon_m=2\beta\cos\frac{2\pi(m+f)}{N}.$$

The Moebius ring has $f+1/2$ in place of $f$. Absorbing the half into $m$ gives the same formula with half-integer $m$.

At $f=0$ the normal ring has a single lowest level, $m=0$, followed by pairs $\pm1,\pm2,\dots$. The Moebius ring has no unpaired level at the bottom: its levels are $m=\pm\frac12,\pm\frac32,\dots$. For odd $N$ its highest level, $m=N/2$, is single, because $m$ and $m-N$ label the same state. With $4n<2N$, the $4n$ electrons fill the $n$ lowest pairs. The gap to the next level is

$$\Delta=2|\beta|\left[\cos\frac{(2n-1)\pi}{N}-\cos\frac{(2n+1)\pi}{N}\right]=4|\beta|\sin\frac{2\pi n}{N}\sin\frac{\pi}{N}>0 .$$

For $N=4$, $n=1$ this is $4|\beta|/\sqrt2=2\sqrt2|\beta|$, the separation found in section 1. At half filling, $2n=N/2$, the gap is $4|\beta|\sin(\pi/N)$. It falls as $4\pi|\beta|/N$ in a large ring, so the closed shell becomes less well protected as the ring grows.

## 5. Energy as a function of flux

Let $a=2\pi/N$. The occupied orbitals are $m=-n+\frac12,\dots,n-\frac12$. Multiply each term of the sum by $2\sin(a/2)$:

$$2\sin\tfrac a2\cos a(m+f)=\sin a(m+f+\tfrac12)-\sin a(m+f-\tfrac12).$$

Neighbouring terms cancel, and the two ends leave

$$\sin a(n+f)-\sin a(f-n)=2\sin(an)\cos(af).$$

Define $S_M=\sin(\pi M/N)/\sin(\pi/N)$ for $M$ doubly occupied orbitals. Here $M=2n$, and with two electrons per orbital

$$E(f)=4\beta\sum_m\cos a(m+f)=-4|\beta|S_{2n}\cos\frac{2\pi f}{N}.$$

This is the ground-state energy for $|f|\le\frac12$. The largest occupied $|m+f|$ is $n-\frac12+|f|$ and the smallest empty one is $n+\frac12-|f|$; they meet at $|f|=\frac12$. Beyond that flux another set of orbitals is lowest.

The four-site ring gives an independent check. With phases $\theta=-\pi f/2$ on the bonds, the two paths of section 1 no longer cancel:

$$(H^2)_{31}=\beta^2(e^{2i\theta}-e^{-2i\theta})=-2i\beta^2\sin\pi f,$$

and $(H^2)_{42}$ is the same. So $H^2$ has eigenvalues $2\beta^2(1\pm\sin\pi f)$, each twice. Changing the sign of the orbitals on sites 2 and 4 turns $H$ into $-H$, so each value supplies one positive and one negative level of $H$. The four-electron energy is

$$E=-2\sqrt2|\beta|\left(\sqrt{1+\sin\pi f}+\sqrt{1-\sin\pi f}\right).$$

The square of the bracket is $2+2|\cos\pi f|$, which for $|f|\le\frac12$ is $4\cos^2(\pi f/2)$. Hence $E=-4\sqrt2|\beta|\cos(\pi f/2)$, in agreement with the general formula, since $S_2=\sqrt2$.

## 6. The current and its sign

For one electron the continuity equation gives the particle flow from $j$ to $j+1$ as $(2/\hbar)\,{\rm Im}\,X$, with $X=\psi_{j+1}^*H_{j+1,j}\psi_j$. The charge current is $-e$ times this. Choose the gauge in which the whole flux phase sits on this bond, so that $\partial H_{j+1,j}/\partial\Phi=-(ie/\hbar)H_{j+1,j}$. The Hellmann–Feynman theorem then gives

$$\frac{d\varepsilon}{d\Phi}=2\,{\rm Re}\left(-\frac{ie}{\hbar}X\right)=\frac{2e}{\hbar}\,{\rm Im}\,X .$$

Summed over the occupied spin orbitals, this means $I=-dE/d\Phi$. With $df/d\Phi=e/h$,

$$I=-\frac{8\pi e|\beta|S_{2n}}{Nh}\sin\frac{2\pi f}{N}.$$

For small $f$ the sine is $2\pi e\Phi/(Nh)$. The prefactor becomes $16\pi^2e^2/(N^2h^2)=4e^2/(N^2\hbar^2)$, which gives the current stated at the start. Since $0<2n<N$, $S_{2n}$ is positive and the current is diatropic. At $2n=N$ it is zero.

**Limit of few electrons in a large ring.** Keep $n$ fixed and let $N$ grow, so that $S_{2n}\to2n$. Near the bottom of the band $\varepsilon\simeq-2|\beta|+|\beta|(ka_0)^2$, where $k$ is now a wavenumber per length and $a_0$ the bond length. The effective mass satisfies $|\beta|=\hbar^2/(2m^*a_0^2)$. With circumference $L=Na_0$,

$$I\to-\frac{8ne^2|\beta|\Phi}{N^2\hbar^2}=-\frac{4n\,e^2\Phi}{m^*L^2}.$$

This is the current of $4n$ charges, each with velocity $eA/m^*$ in the tangential potential $A=\Phi/L$. The closed shell responds like a rigid charged fluid.

**Limit of half filling in a large ring.** Now $S\to N/\pi$, so $I\to-4e^2|\beta|\Phi/(\pi N\hbar^2)$. At fixed flux the current falls as $1/N$. At fixed field the area grows as $N^2$ and the current grows as $N$, as long as $f$ is small and the gap of section 4 is large compared with thermal energies.

## 7. The other electron count

With $4n+2<2N$ electrons the Moebius ring has two electrons for the pair $m=\pm(n+\frac12)$. In the lowest singlet at $0<f<1$ both occupy $m=-(n+\frac12)$, because flux lowers that level. The occupied set is then centred on $m=-\frac12$, and the sum of section 5 gives

$$E=-4|\beta|S_{2n+1}\cos\frac{2\pi(|f|-\frac12)}{N}.$$

The absolute value covers both signs of $f$. The energy has a cusp at $f=0$ and falls on either side up to $|f|=\frac12$, so in that range the current is paratropic.

The spin state matters. In the triplet with one electron in each orbital of the pair, the energy is the mean of the closed-shell energies for $4n$ and $4n+4$ electrons:

$$E=-2|\beta|(S_{2n}+S_{2n+2})\cos\frac{2\pi f}{N}.$$

The bracket is $2\sin[(2n+1)\pi/N]\cos(\pi/N)/\sin(\pi/N)>0$, so this triplet is diatropic. A singlet with one electron in each orbital of the pair has the same energy in this model and is diatropic too. Paratropic response for $4n+2$ electrons is thus a statement about the lowest singlet, in which both electrons share one orbital of the pair. These states are degenerate at $f=0$ only because electron repulsion is left out. In a six-site Moebius ring with an on-site repulsion of $2|\beta|$, the diatropic triplet becomes the ground state for two electrons, and for six electrons the lowest singlet stays paratropic but loses its cusp.

For the normal ring the half-unit shift exchanges the roles: $4n+2$ electrons give the closed shell, and $4n$ electrons in the lowest singlet give the cusp.

## 8. A twelve-site ring in numbers

Take $N=12$, 12 electrons, $\beta=-2.50$ eV, bond length 0.140 nm and a perpendicular field of 1 T. These are round model parameters. The atoms are coplanar, so the flux area is that of the polygon:

$$A=\frac{12(0.140)^2}{4\tan15^\circ}\ {\rm nm}^2=0.2194\ {\rm nm}^2,\qquad f=\frac{2.194\times10^{-19}}{4.136\times10^{-15}}=5.31\times10^{-5}.$$

The three occupied Moebius pairs lie at $-4.830$, $-3.536$ and $-1.294$ eV. Four electrons in each give $-38.64$ eV, which is also $4\beta S_6$ with $S_6=3.864$. The gap is $2\times1.294=2.59$ eV.

For the current, $4|\beta|S_6=38.64\ {\rm eV}=6.190\times10^{-18}$ J, and

$$I=-\frac{6.190\times10^{-18}}{4.136\times10^{-15}}\left(\frac{2\pi}{12}\right)^2(5.31\times10^{-5})\ {\rm A}=-21.8\ {\rm nA}.$$

The magnetizability is $IA/B=-4.78\times10^{-27}$ J/T². To supply half a quantum by a real field in this area would take about 9400 T, which underlines that the twist is not a field.

The normal ring with 14 electrons is its diatropic counterpart, with $-21.0$ nA. The ratio to the Moebius value is $S_7/S_6=\cos15^\circ$.

**The normal ring with 12 electrons.** Its lowest singlet gives $+203$ µA, about ten thousand times larger. This is the cusp of section 7 and not a linear response: at zero temperature the current stays near this value as the field tends to zero. It is reached only when $k_BT$ is well below the splitting given next, which at 1 T corresponds to about 3 K; with Fermi occupations at 300 K the current is about 0.5 µA and is linear in the field. It depends on an exact degeneracy, which the 1 T field splits by only $4|\beta|(2\pi f/12)\simeq3\times10^{-4}$ eV. A larger perturbation that mixes the two orbitals removes the cusp and makes the response linear at small flux.

Bond alternation is such a perturbation. Let the bonds be $b_1=1.1\beta$ and $b_2=0.9\beta$ in turn. A cell of two sites has the off-diagonal element $b_1+b_2e^{-ik}$, up to a phase, and levels $\pm|b_1+b_2e^{-ik}|$. There are $N/2$ cells, so the phase per cell is $k=4\pi(m+f+s)/N$, with $s=0$ for the normal and $\frac12$ for the Moebius ring. Half filling occupies every lower level:

$$E=-2\sum_{m=0}^{N/2-1}\sqrt{b_1^2+b_2^2+2b_1b_2\cos k}.$$

In the normal ring $m=3$ gives $k=\pi+\delta$ with $\delta=\pi f/3$. Using $\cos k\simeq-1+\delta^2/2$, the two electrons in this level contribute

$$-2\sqrt{(b_1-b_2)^2+b_1b_2\delta^2}\simeq-2|b_1-b_2|-\frac{b_1b_2}{|b_1-b_2|}\delta^2 .$$

This falls with flux, the more steeply the smaller the gap $2|b_1-b_2|=1.00$ eV. Here $b_1b_2=6.19$ eV² and $|b_1-b_2|=0.50$ eV, so the term is $-13.6f^2$ eV and its current is $+55.8$ nA. The full current is $+35.8$ nA, so the other occupied levels supply $-20.0$ nA. The paratropic response is now finite and comes from the level at the gap.

The Moebius ring with the same alternation has no level at $k=\pi$ when $f=0$. Its gap is 2.76 eV and its current $-16.2$ nA: still diatropic, and about 25 % weaker than with equal bonds.

**Unequal overlaps.** The factors $|g_j|$ of section 2 range from 0.901 to 0.966. Multiplying $\beta$ by them, with the one negative sign they contain, gives $-20.3$ nA, about 7 % below the uniform value in size. The diatropic current of this example does not depend on equal bonds.

The energies need more caution. At equal $|\beta|$ the Moebius ring lies below the normal one, $-38.64$ against $-37.32$ eV. But the twist weakens the π overlaps. With these alone, even if every bond kept the largest factor, 0.9659, the Moebius energy would be $0.9659\times(-38.637)=-37.32$ eV, and the advantage would be gone. This follows from section 7: the normal ring's energy at $f=0$ is the closed-shell value times $\cos(\pi/N)$, which is also the largest π overlap factor. The end-on overlap left out here acts the other way: the axes of neighbours have opposite components along the bond, so lobes of equal sign face each other and the coupling has the sign of $\beta$. The model therefore does not decide which ring is lower in energy. In the uniform ring at small flux, the product of the bond signs and the electron count settle the shell structure and, together with the occupation of any open shell, the sign of the current; they do not show that a twisted molecule is more stable.

The complete values are in the numerical output below.

## Table of computed values

```
sites: 12; electrons: 12
resonance integral beta: -2.50 eV
bond length: 0.140 nm
field: 1.00 T
flux quantum h/e: 4.135668e-15 Wb
Moebius levels (degeneracy), eV: -4.8296 (x2), -3.5355 (x2), -1.2941 (x2), 1.2941 (x2), 3.5355 (x2), 4.8296 (x2)
normal levels (degeneracy), eV: -5.0000 (x1), -4.3301 (x2), -2.5000 (x2), 0.0000 (x2), 2.5000 (x2), 4.3301 (x2), 5.0000 (x1)
sum factor S for 6 orbitals: 3.86370
Moebius energy, 12 electrons: -38.6370 eV
normal energy, 12 electrons: -37.3205 eV
Moebius gap: 2.5882 eV
ring area: 0.21944 nm^2
flux through ring: 2.19445e-19 Wb
flux / (h/e): 5.30615e-05
field for half a flux quantum: 9423.0 T
Moebius current, 12 electrons: -21.774 nA
same from linear formula: -21.774 nA
Moebius magnetizability: -4.7783e-27 J/T^2
normal current, 14 electrons: -21.032 nA
normal current, 12 electrons, singlet: 202.82 uA
bond alternation: 10 percent
alternating normal gap: 1.0000 eV
alternating Moebius gap: 2.7626 eV
alternating normal current, 12 el.: 35.752 nA
alternating Moebius current, 12 el.: -16.229 nA
smallest |pi overlap factor|: 0.9012
largest |pi overlap factor|: 0.9659
number of negative bond factors: 1
Moebius current, projected bonds: -20.315 nA
```
